# Si in AlGaInP: DX occupancy when each donor has its own neighbours

**Conventions.** I count energies from the conduction band edge, upward positive, and take one edge and one Fermi level $E_F$ for the whole crystal. The donor is Si on a cation site of a zinc-blende alloy. My model gives it two charge states:

- $d^+$, with Si on its lattice site and no bound electron;
- $DX^-$, with Si moved off centre and two bound electrons of paired spin.

In $DX^-$ the Si atom has moved away from one of its four P neighbours, towards the interstitial position on the opposite side. This gives four possible off-centre sites per donor. A site with $i$ Al atoms among its neighbouring cations has pair energy $2E_i$, measured from $d^+$ with both electrons at the band edge. Thus $E_i$ is an energy per electron. Ga and In neighbours count alike, and $x$ is the Al fraction of all cations. The cations are placed at random and stay where they are while electrons come and go.

## Problem 1. How many Al neighbours does an off-centre site have?

Find the neighbouring cations of each off-centre site, decide whether two sites share any of them, and give the distribution of $i$.

**Solution.** I put the donor at the origin and measure lengths in quarters of the cubic lattice constant. With P neighbours at $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, the opposite interstitial positions are

$$\mathbf s_1=(-1,-1,-1),\quad \mathbf s_2=(-1,1,1),\quad \mathbf s_3=(1,-1,1),\quad \mathbf s_4=(1,1,-1).$$

The twelve nearest cations $\mathbf R$ of the donor are the vectors with two entries $\pm2$ and one entry 0. Their distance from an off-centre position follows from

$$|\mathbf R-\mathbf s|^2=8+3-2\,\mathbf R\cdot\mathbf s .$$

A cation adjacent to the interstitial position has $|\mathbf R-\mathbf s|^2=3$, hence $\mathbf R\cdot\mathbf s=4$. For $\mathbf s_1$ this selects $(-2,-2,0)$, $(-2,0,-2)$ and $(0,-2,-2)$. The other three positions also select three each. Every one of the twelve vectors has scalar product 4 with one $\mathbf s$ and 0, 0 and $-4$ with the rest.

So the twelve cations split into four separate groups of three. In a random alloy the four Al counts are therefore independent, and each follows the binomial law

$$P_i=\binom{3}{i}x^i(1-x)^{3-i},\qquad i=0,1,2,3 .$$

The mean count is $3x$.

## Problem 2. How often is one given donor a DX centre?

Let the four sites of one donor have Al counts $i_1,\dots,i_4$. Find the probability that this donor is in the $DX^-$ state at temperature $T$.

**Solution.** I use the grand canonical ensemble. A state with $N$ bound electrons and energy $E$ has weight $\exp[(NE_F-E)/kT]$. The state $d^+$ has $N=0$ and $E=0$, so its weight is 1. A pair on site $s$ has $N=2$ and $E=2E_{i_s}$. Paired spins give one spin state, so the site's weight is

$$w_{i_s}=\exp\!\left[\frac{2(E_F-E_{i_s})}{kT}\right].$$

Only one site can be taken at a time, because there is one Si atom. The site weights therefore add:

$$S=\sum_{s=1}^{4}w_{i_s},\qquad Z=1+S,\qquad f_{\rm donor}=\frac{S}{1+S}.$$

To check the factor 2, I differentiate. With $\eta=E_F/kT$, the mean number of bound electrons is

$$\frac{\partial\ln Z}{\partial\eta}=\frac{2S}{1+S},$$

which is two electrons times the probability of $DX^-$.

If all four sites have the same energy $E$, half occupancy needs $4\exp[2(E_F-E)/kT]=1$, or

$$E_F=E-kT\ln2 .$$

The choice of four sites thus moves the half-occupancy point below $E$ by $kT\ln 2$.

## Problem 3. How good is the best site?

Suppose that $E_i$ falls as $i$ grows, so that more Al means a deeper pair. Find the probability $Q_i$ that the best of a donor's four sites has at least $i$ Al neighbours.

**Solution.** I take the complement. One site has fewer than $i$ Al neighbours with probability $\sum_{j<i}P_j$. The four sites are independent by Problem 1, so all four fall short with the fourth power of this probability. Hence

$$Q_i=1-\Big(\sum_{j<i}P_j\Big)^4 .$$

For $i=3$ the sum is $1-x^3$, and

$$Q_3=1-(1-x^3)^4 .$$

As $x\to0$, $Q_3/x^3\to4$: in this limit the four sites offer four chances of a full set of Al neighbours.

The probability that the best site has exactly $i$ Al neighbours is $Q_i-Q_{i+1}$, with $Q_0=1$ and $Q_4=0$.

## Problem 4. What is the DX fraction of all donors?

Average the result of Problem 2 over the alloy. Then find a form with a single integral, and an upper bound for a ladder $E_i=E_0-i\delta$ with $\delta>0$.

**Solution.** The cations are fixed, so each donor reaches thermal equilibrium with its own $S$. I must average the occupancy, after the division by $1+S$:

$$f=\left\langle\frac{S}{1+S}\right\rangle=\sum_{i_1=0}^{3}\sum_{i_2=0}^{3}\sum_{i_3=0}^{3}\sum_{i_4=0}^{3}P_{i_1}P_{i_2}P_{i_3}P_{i_4}\,\frac{w_{i_1}+w_{i_2}+w_{i_3}+w_{i_4}}{1+w_{i_1}+w_{i_2}+w_{i_3}+w_{i_4}} .$$

This is a finite sum with $4^4$ terms.

For the integral form I write

$$\frac{1}{1+S}=\int_0^\infty e^{-t(1+S)}\,dt .$$

The exponential of $S$ is a product of four factors, one for each site. Independence turns its average into a fourth power:

$$f=1-\int_0^\infty e^{-t}\Big[\sum_{i=0}^{3}P_i\,e^{-t w_i}\Big]^4dt .$$

For the bound I first average $S$ itself. On the ladder, $w_i=w_0\,e^{2i\delta/kT}$, and the binomial theorem gives

$$\langle S\rangle=4w_0\left(1-x+x\,e^{2\delta/kT}\right)^3,\qquad w_0=e^{2(E_F-E_0)/kT}.$$

The function $S/(1+S)$ has second derivative $-2/(1+S)^3$, which is negative for $S\ge0$. Its graph lies below the tangent drawn at $\langle S\rangle$. Averaging this inequality gives

$$f\le\frac{\langle S\rangle}{1+\langle S\rangle}.$$

Putting the mean weight into the occupancy formula therefore cannot underestimate $f$. The reason is saturation: one donor with a huge $S$ raises $\langle S\rangle$ greatly, yet it still holds one pair.

I also want to know which kind of site holds the pair. By symmetry among the four sites, the fraction of donors with a pair on a site of type $i$ is

$$g_i=4P_i\left\langle\frac{w_i}{1+w_i+w_{i_2}+w_{i_3}+w_{i_4}}\right\rangle,$$

where the average runs over the three other sites. Each pair sits on a site of some type, so $g_0+g_1+g_2+g_3=f$.

## Problem 5. What does the best site decide?

Hold $E_F$ fixed between two neighbouring levels, $E_i<E_F<E_{i-1}$, and let $T\to0$. Find $f$.

**Solution.** Sites with at least $i$ Al neighbours lie below $E_F$, and their weights grow without bound. All other weights go to zero. If a donor has at least one site of the first kind, $S\to\infty$ and its occupancy goes to 1. If it has none, $S\to0$ and its occupancy goes to 0. The fraction of donors of the first kind is the probability from Problem 3, so

$$\lim_{T\to0}f=Q_i .$$

I test this with the fourfold sum at $x=$ 0.350, using the ladder with $\delta/kT=$ 30. With $E_F$ halfway between $E_3$ and $E_2$, the sum gives 0.1608 and the formula for $Q_3$ gives 0.1608. With $E_F$ halfway between $E_2$ and $E_1$, the two values are 0.7339 and 0.7339.

In this limit the DX fraction counts donors by their best site. At finite temperature the full sum is needed, because sites somewhat above $E_F$ also carry weight.

## Problem 6. Where does the Fermi level settle?

The crystal has donor density $N_D$, no acceptors, and a hole density that I set to zero. Take a nondegenerate electron gas with effective density of states $N_c$. Find the equation for $E_F$ and show that it has one solution.

**Solution.** A fraction $1-f$ of the donors carries charge $+1$, and a fraction $f$ carries charge $-1$ (in units of the elementary charge). Neutrality gives

$$n=N_D(1-f)-N_Df=N_D(1-2f).$$

Each DX centre thus lowers the electron density by two: its own electron is missing from the band, and so is one from another donor. Since $n>0$, the fraction $f$ must stay below one half.

For the nondegenerate gas, $n=N_c e^{\eta}$ with $\eta=E_F/kT$. The condition becomes

$$h(\eta)=1-2f(\eta)-\frac{N_c}{N_D}\,e^{\eta}=0 .$$

Every weight $w_i$ is proportional to $e^{2\eta}$, so

$$\frac{df}{d\eta}=\left\langle\frac{2S}{(1+S)^2}\right\rangle>0 .$$

Hence $h$ falls steadily. It starts from 1 at $\eta\to-\infty$ and goes to $-\infty$ at $\eta\to\infty$. It crosses zero once, and this crossing fixes $E_F$, $f$ and $n$ together.

## Problem 7. Si in AlGaInP

The alloy is $(\mathrm{Al}_y\mathrm{Ga}_{1-y})_{1-c}\mathrm{In}_c\mathrm P$ with $y=$ 0.7 and $c=$ 0.5, at $T=$ 300 K. The Si donor density is 10¹⁸ cm⁻³. I assume the following model parameters:

- effective density of states $N_c=$ 2 × 10¹⁹ cm⁻³;
- level without Al neighbours $E_0=$ 20 meV, above the band edge;
- lowering per Al neighbour $\delta=$ 50 meV.

Find the DX fraction, the electron density, and the sites that hold the pairs.

**Solution.** First the composition. The symbol $y$ gives the Al share within the Al–Ga part, while a neighbouring cation can also be In. The probability that a cation is Al is therefore

$$x=y(1-c),$$

which is 0.350. If I put $y$ in its place, $Q_3$ would come out as 0.814 where the correct value is 0.161.

Next I solve $h(\eta)=0$ with the fourfold sum for $f$. The root is $\eta=$ −3.85, so the Fermi level is $E_F=$ −99.6 meV. It lies more than $3kT$ below the band edge, and $n/N_c=$ 0.0212, in keeping with the nondegenerate form used for $n$.

The results are

- DX fraction $f=$ 0.288;
- electron density $n=$ 4.25 × 10¹⁷ cm⁻³, which is 0.425 of the donor density.

The sites compare as follows.

| $i$ | $E_i$ (meV) | $P_i$ | $Q_i$ | $w_i$ | $g_i$ |
|---|---|---|---|---|---|
| 0 | 20 | 0.275 | 1 | 9.59 × 10⁻⁵ | 8.14 × 10⁻⁵ |
| 1 | −30.0 | 0.444 | 0.994 | 0.00459 | 0.00627 |
| 2 | −80.0 | 0.239 | 0.734 | 0.220 | 0.136 |
| 3 | −130 | 0.0429 | 0.161 | 10.5 | 0.145 |

The last column adds up to $f$. Sites with three Al neighbours make up a fraction 0.0429 of all off-centre sites, yet they hold a fraction 0.505 of the pairs. Such a site is occupied with probability 0.847, and a site with two Al neighbours with probability 0.143.

The Fermi level lies between $E_3$ and $E_2$. If I counted donors by the rule of Problem 5, I would get $Q_3$, which is smaller than $f$. Donors that own a site with three Al neighbours can contribute at most $Q_3$ to the DX fraction. At least $f-Q_3=$ 0.127 must therefore come from donors without such a site. Their pairs sit on sites above $E_F$ and are there because $T$ is finite.

The bound of Problem 4 gives $f\le$ 0.669 at this Fermi level, and the result respects it.

Finally I ask what the local configurations do to the electron density. Suppose I gave every site the average energy

$$\bar E=E_0-3x\delta,$$

with $S=4\exp[2(E_F-\bar E)/kT]$, and solved the neutrality condition afresh. I would find a DX fraction of 0.0802 and an electron density of 8.40 × 10¹⁷ cm⁻³. This is 1.98 times the density found with the local configurations. In this model the spread of neighbourhoods removes electrons from the band, because the donors that happen to have Al-rich sites trap pairs well below the average level.